# Weibull Slope of a Two-Layer Gate Stack and Its Drop at Saturation: verification in Python

```python
"""
Percolation breakdown of a two-layer gate dielectric.
Result under test: the Weibull slope d ln(-ln(1-F)) / d ln(t) is
n1*a1 + n2*a2 while few cells are defective, and falls to n1*a1 when
layer 2 saturates and layer 1 is still sparsely filled.
  F        failed fraction of devices at stress time t
  columns  number of cell columns in a device
  n1, n2   cells per column in layer 1 (SiO2) and layer 2 (HfO2)
  a1, a2   growth exponents; tau1, tau2 time constants in s
  cap      largest fraction of layer-2 cells that can become defective
  grown    fraction of layer-2 cells defective before stress
A device fails when all cells of at least one column are defective.
"""
from collections import namedtuple
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq

Stack = namedtuple("Stack", "columns n1 a1 tau1 n2 a2 tau2 cap grown")


def occupations(t, st):
    """Defective fractions of cells in the two layers."""
    first = -np.expm1(-(t / st.tau1) ** st.a1)
    second = st.grown - (st.cap - st.grown) * np.expm1(
        -(t / st.tau2) ** st.a2)
    return first, second


def column_probability(t, st):
    first, second = occupations(t, st)
    return first ** st.n1 * second ** st.n2


def weibit(t, st):
    """ln(-ln(1-F)) for independent columns."""
    return np.log(st.columns) + np.log(-np.log1p(-column_probability(t, st)))


def failed_fraction(t, st):
    return -np.expm1(st.columns * np.log1p(-column_probability(t, st)))


def numerical_slope(t, st, step=1e-3):
    return (weibit(t * np.exp(step), st)
            - weibit(t * np.exp(-step), st)) / (2 * step)


def growth_factor(x):
    return x / np.expm1(x)


def time_at(target, st):
    return np.exp(brentq(lambda y: weibit(np.exp(y), st) - target, -40, 20))


# Simulated cell failure times against the failure distribution
rng = np.random.default_rng(12)
sim = Stack(300, 1, 0.6, 1e4, 2, 0.4, 1.0, 0.5, 0.0)
devices = 6000
shape = (devices, sim.columns)
column_time = sim.tau1 * rng.exponential(size=shape) ** (1 / sim.a1)
for _ in range(sim.n2):
    cell_time = sim.tau2 * rng.exponential(size=shape) ** (1 / sim.a2)
    cell_time[rng.random(shape) >= sim.cap] = np.inf
    column_time = np.maximum(column_time, cell_time)
device_time = column_time.min(axis=1)
largest_deviation = 0.0
for t in (0.3, 1.0, 3.0, 10.0, 30.0):
    expected = failed_fraction(t, sim)
    sigma = np.sqrt(expected * (1 - expected) / devices)
    deviation = abs(np.mean(device_time <= t) - expected) / sigma
    largest_deviation = max(largest_deviation, deviation)
# 4.5 standard errors allow for sampling noise at five times
assert largest_deviation < 4.5

# Limiting slopes for several stacks, saturating either layer
for n1, a1, n2, a2 in ((1, .6, 3, .4), (2, .35, 4, .3), (3, .5, 1, .8)):
    sparse = Stack(1e6, n1, a1, 1e25, n2, a2, 1e25, 0.1, 0.0)
    assert abs(numerical_slope(1.0, sparse) - n1 * a1 - n2 * a2) < 1e-5
    second_full = sparse._replace(tau2=1e-8)
    assert abs(numerical_slope(1.0, second_full) - n1 * a1) < 1e-5
    first_full = sparse._replace(tau1=1e-8)
    assert abs(numerical_slope(1.0, first_full) - n2 * a2) < 1e-5

# Example: rough typical sizes, round model parameters
cell_nm, sio2_nm, hfo2_nm, area_um2 = 1.0, 1.0, 3.0, 1.0
ex = Stack(area_um2 * 1e6 / cell_nm ** 2, round(sio2_nm / cell_nm), 0.6,
           1e9, round(hfo2_nm / cell_nm), 0.4, 100.0, 0.1, 0.0)
late_slope = ex.n1 * ex.a1
early_slope = late_slope + ex.n2 * ex.a2

# Full local slope, including the finite column probability
for st in (ex, ex._replace(tau1=1e3, cap=0.9)):
    for t in (1e-3, 1.0, 100.0, 1e4):
        p = column_probability(t, st)
        x1, x2 = (t / st.tau1) ** st.a1, (t / st.tau2) ** st.a2
        formula = p / ((1 - p) * -np.log1p(-p)) * (
            st.n1 * st.a1 * growth_factor(x1)
            + st.n2 * st.a2 * growth_factor(x2))
        assert abs(numerical_slope(t, st) - formula) < 2e-6

# First correction to the low-density slope
t = 1e-5
x1, x2 = (t / ex.tau1) ** ex.a1, (t / ex.tau2) ** ex.a2
correction = (ex.n1 * ex.a1 * x1 + ex.n2 * ex.a2 * x2) / 2
assert abs((early_slope - numerical_slope(t, ex)) / correction - 1) < 0.01

# Crossing of the two asymptotes, from computed points on the curve
slow = ex._replace(tau1=1e20)
lines = []
for ta, tb in ((1e-12, 1e-11), (1e7, 1e8)):
    gradient = (weibit(tb, slow) - weibit(ta, slow)) / np.log(tb / ta)
    lines.append((gradient, weibit(ta, slow) - gradient * np.log(ta)))
crossing = (lines[1][1] - lines[0][1]) / (lines[0][0] - lines[1][0])
crossing_weibit = lines[0][1] + lines[0][0] * crossing
formula = (np.log(slow.columns) + slow.n2 * np.log(slow.cap)
           + late_slope * np.log(slow.tau2 / slow.tau1))
assert abs(crossing - np.log(slow.tau2)) < 1e-3
assert abs(crossing_weibit - formula) < 2e-3

# Without saturation the slope stays high at the same stress time
t63 = time_at(0.0, ex)
unsaturated = ex._replace(tau2=1e12)
assert abs(numerical_slope(t63, unsaturated) - early_slope) < 2e-3

# All states of a periodic strip: two planes of layer 1, one of layer 2;
# a path may move to the nearest cell on either side at each plane
width = 5
mask = 2 ** width - 1
state = np.arange(2 ** (3 * width))
planes = [(state >> (width * k)) & mask for k in range(3)]


def spread(bits):
    return (bits | (bits << 1) | (bits >> (width - 1))
            | (bits >> 1) | (bits << (width - 1))) & mask


reached = spread(planes[0]) & planes[1]
connected = (spread(reached) & planes[2]) > 0
bit_count = np.array([bin(k).count("1") for k in range(mask + 1)])
count1 = (bit_count[planes[0]] + bit_count[planes[1]])[connected]
count2 = bit_count[planes[2]][connected]
assert np.min(count1 + count2) == 3
shortest_paths = int(np.sum(count1 + count2 == 3))
assert shortest_paths == width * 3 ** 2


def strip_failure(q1, q2):
    return np.sum(q1 ** count1 * (1 - q1) ** (2 * width - count1)
                  * q2 ** count2 * (1 - q2) ** (width - count2))


def strip_slope(saturation=None):
    values = []
    for t in (1e-14, 2e-14):
        q2 = t ** 0.4 if saturation is None else saturation
        values.append(np.log(strip_failure(t ** 0.6, q2)))
    return (values[1] - values[0]) / np.log(2)


strip_early, strip_late = strip_slope(), strip_slope(0.1)
assert abs(strip_early - (2 * 0.6 + 0.4)) < 1e-4
assert abs(strip_late - 2 * 0.6) < 1e-4
assert abs(strip_slope(1.0) - 2 * 0.6) < 1e-4

# Circuit lifetime and straight-line extrapolations from the test device
circuit_area_um2, circuit_fraction = 1e5, 1e-3
area_ratio = circuit_area_um2 / area_um2
circuit = ex._replace(columns=ex.columns * area_ratio)
circuit_weibit = np.log(-np.log1p(-circuit_fraction))
circuit_time = time_at(circuit_weibit, circuit)
device_weibit = weibit(circuit_time, ex)
assert abs(failed_fraction(circuit_time, circuit) / circuit_fraction - 1) < 1e-7
low_line_time = t63 * np.exp(device_weibit / late_slope)
high_line_time = t63 * np.exp(device_weibit / early_slope)
assert low_line_time < circuit_time < high_line_time
circuit_slope = numerical_slope(circuit_time, circuit)

# As-grown defects in HfO2
grown_density_cm3 = 1e18
grown = grown_density_cm3 * (cell_nm * 1e-7) ** 3
with_grown = circuit._replace(grown=grown)
grown_time = time_at(circuit_weibit, with_grown)
grown_slope = numerical_slope(grown_time, with_grown)
_, second = occupations(grown_time, with_grown)
x2 = (grown_time / ex.tau2) ** ex.a2
formula = late_slope + ex.n2 * (
    (ex.cap - grown) * ex.a2 * x2 * np.exp(-x2) / second)
assert abs(grown_slope - formula) < 1e-4
assert abs(numerical_slope(1e-14, with_grown) - late_slope) < 0.01

# Sideways paths in three dimensions: nine cells reachable at each plane
samples = 60000
reach = np.ones((samples, 1, 1), dtype=bool)
for _ in range(ex.n2):
    size = reach.shape[1]
    wider = np.zeros((samples, size + 2, size + 2), dtype=bool)
    for i in range(3):
        for j in range(3):
            wider[:, i:i + size, j:j + size] |= reach
    reach = wider & (rng.random(wider.shape) < ex.cap)
crossing_probability = reach.any(axis=(1, 2)).mean()
late_multiplicity = crossing_probability / ex.cap ** ex.n2
early_multiplicity = 9 ** (ex.n1 + ex.n2 - 1)
assert 1 < late_multiplicity < early_multiplicity
sideways_factor = (early_multiplicity / late_multiplicity) ** (
    -1 / circuit_slope)

# Field transfer to SiO2 only: it ages faster once the HfO2 column is
# complete. The reverse transfer, faster HfO2 ageing after the SiO2 fails
# first, is left out, so the factor found here doesn't bound its effect
stress_V, k_sio2, k_hfo2, voltage_power = 2.0, 3.9, 20.0, 40.0
field_before = 10 * stress_V / (sio2_nm + hfo2_nm * k_sio2 / k_hfo2)
field_after = 10 * stress_V / sio2_nm
speedup = (field_after / field_before) ** voltage_power


def transfer_gain(t):
    """Mean gain in SiO2 occupation over HfO2 completion times."""
    filled = -np.expm1(-(t / ex.tau2) ** ex.a2)

    def gain(w):
        part = filled * w ** (1 / ex.n2)
        done = min(t, ex.tau2 * (-np.log1p(-part)) ** (1 / ex.a2))
        return ((done + speedup * (t - done)) / t) ** late_slope
    return quad(gain, 0, 1, epsabs=0, epsrel=1e-7, limit=200)[0]


early_change = np.log(transfer_gain(1e-10) / transfer_gain(1e-11)) / np.log(10)
late_change = np.log(transfer_gain(2e6) / transfer_gain(1e6)) / np.log(2)
assert abs(early_change) < 1e-3 and abs(late_change) < 5e-3
transfer_factor = (transfer_gain(circuit_time) / transfer_gain(t63)) ** (
    -1 / circuit_slope)

# Bend position when the layers have different acceleration
k_eV = constants.k / constants.e
hot_K, cool_K, energy_difference_eV = 398.15, 358.15, 0.2
temperature_shift = late_slope * energy_difference_eV / k_eV * (
    1 / cool_K - 1 / hot_K)
voltage_ratio, power_difference = 2.0, 5.0
voltage_shift = late_slope * power_difference * np.log(voltage_ratio)

bend_weibit = (np.log(ex.columns) + ex.n2 * np.log(ex.cap)
               + late_slope * np.log(ex.tau2 / ex.tau1))
x_marks = [brentq(lambda x: growth_factor(x) - level, 1e-6, 20)
           for level in (0.9, 0.5, 0.1)]
t_marks = [ex.tau2 * x ** (1 / ex.a2) for x in x_marks]

print(f"simulation: largest deviation {largest_deviation:.2f} std errors")
print(f"SiO2 {sio2_nm} nm, HfO2 {hfo2_nm} nm, cell edge {cell_nm} nm")
print(f"cells per column n1 = {ex.n1}, n2 = {ex.n2}")
print(f"exponents a1 = {ex.a1}, a2 = {ex.a2}")
print(f"time constants tau1 = {ex.tau1:.1e} s, tau2 = {ex.tau2:.1f} s")
print(f"HfO2 saturation fraction {ex.cap}")
print(f"HfO2 saturation density {ex.cap / (cell_nm * 1e-7)**3:.1e} cm^-3")
print(f"test area {area_um2} um^2, columns {ex.columns:.1e}")
print(f"limiting slopes: early {early_slope:.2f}, late {late_slope:.2f}")
print("time (s), SiO2 occupation, HfO2 occupation, F, W, slope:")
for t in (1e-4, 1e-2, 1.0, 100.0, 1e4):
    q1, q2 = occupations(t, ex)
    print(f"  {t:.0e}  {q1:.3e}  {q2:.3e}  {failed_fraction(t, ex):.3e}"
          f"  {weibit(t, ex):.3f}  {numerical_slope(t, ex):.3f}")
print(f"asymptotes cross at {ex.tau2:.1f} s, W = {bend_weibit:.3f}")
print(f"true curve below crossing by {bend_weibit - weibit(ex.tau2, ex):.3f}")
for level, x, t in zip((90, 50, 10), x_marks, t_marks):
    print(f"HfO2 slope share {level}%: x2 = {x:.3f}, time {t:.3g} s")
print(f"bend width, 90% to 10%: {np.log10(t_marks[2]/t_marks[0]):.2f} decades")
print(f"test device 63.2% time {t63:.4g} s")
print(f"slope there {numerical_slope(t63, ex):.3f}")
print(f"column probability there {column_probability(t63, ex):.3e}")
print(f"circuit area {circuit_area_um2:.1e} um^2, F = {circuit_fraction:.1e}")
print(f"equivalent test-device W = {device_weibit:.3f}")
print(f"circuit lifetime under stress {circuit_time:.4g} s")
print(f"local slope at circuit lifetime {circuit_slope:.3f}")
print(f"late-slope extrapolation {low_line_time:.3g} s")
print(f"  true / extrapolated = {circuit_time / low_line_time:.3g}")
print(f"early-slope extrapolation {high_line_time:.3g} s")
print(f"  extrapolated / true = {high_line_time / circuit_time:.3g}")
print(f"as-grown density {grown_density_cm3:.1e} cm^-3, fraction {grown:.1e}")
print(f"  lifetime {grown_time:.3g} s, local slope {grown_slope:.3f}")
print(f"strip: {shortest_paths} shortest paths, n1 = 2, n2 = 1")
print(f"  slopes early {strip_early:.3f}, late {strip_late:.3f}")
print(f"sideways HfO2 crossing probability {crossing_probability:.3f}")
print(f"  path gain early {early_multiplicity}, late {late_multiplicity:.0f}")
print(f"  lifetime factor after refit {sideways_factor:.2f}")
print(f"stress {stress_V} V, permittivities {k_sio2} and {k_hfo2}")
print(f"SiO2 field {field_before:.1f} to {field_after:.1f} MV/cm")
print(f"  voltage power {voltage_power:.0f}, ageing speedup {speedup:.2e}")
print(f"  lifetime factor after refit {transfer_factor:.2f}")
print(f"temperature {hot_K} K to {cool_K} K")
print(f"  energy excess of HfO2 {energy_difference_eV} eV")
print(f"  bend shift in W {temperature_shift:+.2f}")
print(f"voltage lowered by factor {voltage_ratio}")
print(f"  power excess of HfO2 {power_difference:.0f}")
print(f"  bend shift in W {voltage_shift:+.2f}")
print("no test failed")
```

It prints:

```
simulation: largest deviation 1.94 std errors
SiO2 1.0 nm, HfO2 3.0 nm, cell edge 1.0 nm
cells per column n1 = 1, n2 = 3
exponents a1 = 0.6, a2 = 0.4
time constants tau1 = 1.0e+09 s, tau2 = 100.0 s
HfO2 saturation fraction 0.1
HfO2 saturation density 1.0e+20 cm^-3
test area 1.0 um^2, columns 1.0e+06
limiting slopes: early 1.80, late 0.60
time (s), SiO2 occupation, HfO2 occupation, F, W, slope:
  1e-04  1.585e-08  3.973e-04  9.940e-13  -27.637  1.798
  1e-02  2.512e-07  2.481e-03  3.834e-09  -19.379  1.785
  1e+00  3.981e-06  1.466e-02  1.253e-05  -11.287  1.707
  1e+02  6.309e-05  6.321e-02  1.581e-02  -4.139  1.298
  1e+04  9.995e-04  9.982e-02  6.299e-01  -0.006  0.613
asymptotes cross at 100.0 s, W = -2.763
true curve below crossing by 1.376
HfO2 slope share 90%: x2 = 0.207, time 1.95 s
HfO2 slope share 50%: x2 = 1.256, time 177 s
HfO2 slope share 10%: x2 = 3.615, time 2.48e+03 s
bend width, 90% to 10%: 3.10 decades
test device 63.2% time 1.01e+04 s
slope there 0.613
column probability there 1.000e-06
circuit area 1.0e+05 um^2, F = 1.0e-03
equivalent test-device W = -18.420
circuit lifetime under stress 0.01712 s
local slope at circuit lifetime 1.781
late-slope extrapolation 4.69e-10 s
  true / extrapolated = 3.65e+07
early-slope extrapolation 0.363 s
  extrapolated / true = 21.2
as-grown density 1.0e+18 cm^-3, fraction 1.0e-03
  lifetime 0.00976 s, local slope 1.440
strip: 45 shortest paths, n1 = 2, n2 = 1
  slopes early 1.600, late 1.200
sideways HfO2 crossing probability 0.291
  path gain early 729, late 291
  lifetime factor after refit 0.60
stress 2.0 V, permittivities 3.9 and 20.0
SiO2 field 12.6 to 20.0 MV/cm
  voltage power 40, ageing speedup 1.00e+08
  lifetime factor after refit 1.31
temperature 398.15 K to 358.15 K
  energy excess of HfO2 0.2 eV
  bend shift in W +0.39
voltage lowered by factor 2.0
  power excess of HfO2 5
  bend shift in W +2.08
no test failed
```
